# Magic-Angle Spinning: Harmonics of a Second-Rank NMR Frequency: test program

```python
"""Second-rank NMR frequency of a spinning sample.

Result under test: nu(t) = nu_iso + sum_{m=-2..2} nu_m exp(i m w_r t), with
  nu_0 = delta P2(cos beta) [P2(c) - (eta/2) s^2 cos 2a]
  nu_1 = -(1/2) sin(2 beta) A1,   nu_2 = (1/2) sin(beta)^2 A2
where A1, A2 are spherical tensor components in the rotor frame.
Symbols: delta, eta = anisotropy and asymmetry; (a, b, g) = Euler angles
from principal axes to rotor frame, c = cos b, s = sin b; beta = angle
between rotor axis and field; w_r = 2 pi nu_r = rotor angular frequency.
All frequencies are in kHz. The independent road rotates the Cartesian
tensor bodily about the tilted rotor axis and reads its zz element.
"""
import numpy as np
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import expm
from scipy.spatial.transform import Rotation
from scipy.special import eval_legendre

delta, eta, nu_iso, nu_r = 10.0, 0.4, 2.0, 5.0
angles_deg = (30.0, 50.0, 20.0)
angles = np.radians(angles_deg)
magic = np.arccos(1 / np.sqrt(3))
tensor_pas = np.diag([-delta * (1 + eta) / 2, -delta * (1 - eta) / 2, delta])


def euler_matrix(euler):
    return Rotation.from_euler("ZYZ", euler).as_matrix()


def wigner_matrix(rank, a, b, g):
    """Wigner D from angular momentum matrices, m ordered +rank..-rank."""
    m = np.arange(rank, -rank - 1, -1)
    raising = np.diag(np.sqrt(rank * (rank + 1) - m[1:] * (m[1:] + 1)), 1)
    jy = (raising - raising.T) / 2j
    return (np.diag(np.exp(-1j * m * a)) @ expm(-1j * b * jy)
            @ np.diag(np.exp(-1j * m * g)))


def spherical(t):
    """Components m = 2, 1, 0, -1, -2 of a traceless symmetric tensor."""
    return np.array([(t[0, 0] - t[1, 1]) / 2 + 1j * t[0, 1],
                     -(t[0, 2] + 1j * t[1, 2]),
                     np.sqrt(1.5) * t[2, 2],
                     t[0, 2] - 1j * t[1, 2],
                     (t[0, 0] - t[1, 1]) / 2 - 1j * t[0, 1]])


def rotor_components(euler):
    """Closed forms for A0, A1, A2 in the rotor frame."""
    a, b, g = euler
    c, s = np.cos(b), np.sin(b)
    a0 = np.sqrt(1.5) * delta * ((3 * c**2 - 1) / 2
                                - eta / 2 * s**2 * np.cos(2 * a))
    a1 = np.exp(-1j * g) * delta * s * (
        1.5 * c + eta / 2 * (c * np.cos(2 * a) - 1j * np.sin(2 * a)))
    a2 = np.exp(-2j * g) * delta * (
        0.75 * s**2 - eta / 4 * ((1 + c**2) * np.cos(2 * a)
                                 - 2j * c * np.sin(2 * a)))
    return a0, a1, a2


def harmonics(euler, beta):
    """Closed forms for nu_0, nu_1, nu_2."""
    a0, a1, a2 = rotor_components(euler)
    p2 = (3 * np.cos(beta)**2 - 1) / 2
    return np.array([np.sqrt(2 / 3) * p2 * a0,
                     -np.sin(2 * beta) / 2 * a1,
                     np.sin(beta)**2 / 2 * a2])


def lab_frequency(euler, beta, rotor_phase):
    """Anisotropic frequency by bodily rotation of the Cartesian tensor."""
    r = euler_matrix(euler)
    tilt = Rotation.from_euler("y", -beta).as_matrix()
    start = tilt @ r.T @ tensor_pas @ r @ tilt.T
    turn = Rotation.from_rotvec(np.outer(rotor_phase, tilt[:, 2])).as_matrix()
    return (turn @ start @ turn.transpose(0, 2, 1))[:, 2, 2]


# Tensor transformation: Wigner chain against Cartesian rotation, both legs.
r_pr = euler_matrix(angles)
tensor_rotor = r_pr.T @ tensor_pas @ r_pr
leg_two = np.array([-0.7, 1.1, 0.0])
r_rl = euler_matrix(leg_two)
tensor_lab = r_rl.T @ tensor_rotor @ r_rl
sph_rotor = spherical(tensor_pas) @ wigner_matrix(2, *angles)
assert np.allclose(sph_rotor, spherical(tensor_rotor), atol=1e-10)
assert np.allclose(sph_rotor @ wigner_matrix(2, *leg_two),
                   spherical(tensor_lab), atol=1e-10)
assert np.allclose(rotor_components(angles),
                   spherical(tensor_rotor)[[2, 1, 0]], atol=1e-10)

# Reduced elements used for the rotor-to-laboratory step.
for beta in (0.3, magic, 2.0):
    column = wigner_matrix(2, 0, beta, 0)[:, 2]
    sc, s2 = np.sin(beta) * np.cos(beta), np.sin(beta)**2
    closed = [np.sqrt(6) / 4 * s2, -np.sqrt(1.5) * sc,
              eval_legendre(2, np.cos(beta)),
              np.sqrt(1.5) * sc, np.sqrt(6) / 4 * s2]
    assert np.allclose(column, closed, atol=1e-12)

# Harmonic content of the frequency for several crystallites and tilts.
phase16 = 2 * np.pi * np.arange(16) / 16
orientations = [angles, np.array([1.9, 2.3, -0.8]), np.array([-0.4, 0.9, 3.0])]
for euler in orientations:
    for beta in (np.radians(30), magic, np.pi / 2, 2.1):
        spectrum = np.fft.fft(lab_frequency(euler, beta, phase16)) / 16
        assert np.allclose(spectrum[:3], harmonics(euler, beta), atol=1e-10)
        assert np.max(np.abs(spectrum[3:14])) < 1e-10
        along_field = lab_frequency(euler, 0.0, np.array([0.0]))[0]
        assert abs(spectrum[0] - eval_legendre(2, np.cos(beta))
                   * along_field) < 1e-10

# Powder second moment carried by each harmonic.
nodes, weights = np.polynomial.legendre.leggauss(6)


def powder_moments(beta):
    moments = np.zeros(3)
    for x, w in zip(nodes, weights):
        for a in 2 * np.pi * np.arange(8) / 8:
            f = np.fft.fft(lab_frequency([a, np.arccos(x), 0], beta,
                                         phase16)) / 16
            power = np.abs(f)**2
            moments += w / 16 * np.array([power[0], power[1] + power[15],
                                          power[2] + power[14]])
    return moments


total_moment = delta**2 * (1 + eta**2 / 3) / 5
for beta in (magic, np.radians(30)):
    d = wigner_matrix(2, 0, beta, 0)[:, 2].real
    predicted = total_moment * np.array([d[2]**2, 2 * d[1]**2, 2 * d[0]**2])
    assert np.allclose(powder_moments(beta), predicted, atol=1e-9)
moments_magic = powder_moments(magic)
shares = moments_magic / moments_magic.sum()
assert np.allclose(shares, [0, 2 / 3, 1 / 3], atol=1e-10)

# Sidebands: harmonic phase formula against integrated signal, averaged over g.
n_fine = 2048
phase_fine = 2 * np.pi * np.arange(n_fine + 1) / n_fine
nu0, nu1, nu2 = harmonics(angles, magic)
modulation = 2 * np.real(nu1 * np.exp(1j * phase_fine) / (1j * nu_r)
                         + nu2 * np.exp(2j * phase_fine) / (2j * nu_r))
coefficients = np.fft.fft(np.exp(1j * modulation[:-1])) / n_fine
intensity = np.abs(coefficients)**2
signal = np.zeros(n_fine + 1, complex)
for g in 2 * np.pi * np.arange(64) / 64:
    f = lab_frequency([angles[0], angles[1], g], magic, phase_fine)
    signal += np.exp(1j * cumulative_trapezoid(f / nu_r, phase_fine,
                                               initial=0)) / 64
# Trapezoid step error is of order 1e-6 here.
assert np.max(np.abs(signal[:-1] - np.fft.ifft(intensity) * n_fine)) < 2e-5
assert abs(signal[-1] - 1) < 1e-8
assert abs(intensity.sum() - 1) < 1e-12
outer = 1 - sum(intensity[n] for n in range(-2, 3))
assert outer > 1e-3

# Residual width when the axis is set wrongly by a small angle.
error_deg = 0.1
error = np.radians(error_deg)
p2_error = eval_legendre(2, np.cos(magic + error))
assert abs(p2_error / (-np.sqrt(2) * error) - 1) < 2e-3
static_span = np.ptp(np.diag(tensor_pas))
averages = [lab_frequency([a, b, 0], magic + error, phase16).mean()
            for a in np.linspace(0, np.pi, 13)
            for b in np.linspace(0, np.pi / 2, 10)]
residual_span = np.ptp(averages)
assert abs(residual_span - abs(p2_error) * static_span) < 1e-10

# A rank-4 term is not removed at the magic angle.
p4_magic = wigner_matrix(4, 0, magic, 0)[4, 4].real
assert abs(p4_magic + 7 / 18) < 1e-12
assert abs(p4_magic - eval_legendre(4, np.cos(magic))) < 1e-12

print(f"delta = {delta:.1f} kHz, eta = {eta:.1f}")
print(f"nu_iso = {nu_iso:.1f} kHz, nu_r = {nu_r:.1f} kHz")
print("P to R angles a, b, g (deg):", *angles_deg)
print("principal values xx, yy, zz (kHz):",
      *[f"{v:.3f}" for v in np.diag(tensor_pas)])
for m, value in enumerate(rotor_components(angles)):
    print(f"rotor component A{m} (kHz): {value:.4f}")
print("anisotropic frequency, rotor axis along field (kHz):",
      f"{tensor_rotor[2, 2]:.4f}")
print(f"magic angle (deg): {np.degrees(magic):.4f}")
for name, beta in (("30 deg", np.radians(30)), ("magic", magic),
                   ("90 deg", np.pi / 2)):
    h = harmonics(angles, beta)
    print(f"beta {name}: P2 = {eval_legendre(2, np.cos(beta)) + 0.0:.4f}, "
          f"nu_0 = {h[0].real:.4f} kHz, "
          f"2|nu_1| = {2 * abs(h[1]):.4f} kHz, "
          f"2|nu_2| = {2 * abs(h[2]):.4f} kHz")
print(f"magic angle nu_1 (kHz): {nu1:.4f}")
print(f"magic angle nu_2 (kHz): {nu2:.4f}")
quarter = lab_frequency(angles, magic, np.pi / 2 * np.arange(4))
for k, value in enumerate(quarter):
    print(f"total frequency after {k}/4 turn, magic (kHz): "
          f"{nu_iso + value:.4f}")
print(f"mean of these four frequencies (kHz): {nu_iso + quarter.mean():.4f}")
for n in range(-4, 5):
    print(f"line N = {n:+d} at {nu_iso + n * nu_r:.1f} kHz: "
          f"intensity {intensity[n]:.5f}")
print(f"summed intensity beyond |N| = 2: {outer:.5f}")
print(f"powder second moment, total (kHz^2): {moments_magic.sum():.4f}")
print("shares of harmonics 0, 1, 2 at magic angle:",
      *[f"{abs(v):.4f}" for v in shares])
print(f"angle error (deg): {error_deg:.1f}, P2 there: {p2_error:.6f}")
print(f"span without spinning (kHz): {static_span:.3f}")
print(f"residual span with angle error (kHz): {residual_span:.5f}")
print(f"P4 at magic angle: {p4_magic:.5f}")
print("checks complete")
```

Running it gives:

```
delta = 10.0 kHz, eta = 0.4
nu_iso = 2.0 kHz, nu_r = 5.0 kHz
P to R angles a, b, g (deg): 30.0 50.0 20.0
principal values xx, yy, zz (kHz): -7.000 -3.000 10.000
rotor component A0 (kHz): 0.7481
rotor component A1 (kHz): 6.9495-3.9414j
rotor component A2 (kHz): 3.5459-1.5220j
anisotropic frequency, rotor axis along field (kHz): 0.6108
magic angle (deg): 54.7356
beta 30 deg: P2 = 0.6250, nu_0 = 0.3818 kHz, 2|nu_1| = 6.9190 kHz, 2|nu_2| = 0.9647 kHz
beta magic: P2 = 0.0000, nu_0 = 0.0000 kHz, 2|nu_1| = 7.5325 kHz, 2|nu_2| = 2.5725 kHz
beta 90 deg: P2 = -0.5000, nu_0 = -0.3054 kHz, 2|nu_1| = 0.0000 kHz, 2|nu_2| = 3.8587 kHz
magic angle nu_1 (kHz): -3.2760+1.8580j
magic angle nu_2 (kHz): 1.1820-0.5073j
total frequency after 0/4 turn, magic (kHz): -2.1882
total frequency after 1/4 turn, magic (kHz): -4.0799
total frequency after 2/4 turn, magic (kHz): 10.9160
total frequency after 3/4 turn, magic (kHz): 3.3521
mean of these four frequencies (kHz): 2.0000
line N = -4 at -18.0 kHz: intensity 0.00031
line N = -3 at -13.0 kHz: intensity 0.00214
line N = -2 at -8.0 kHz: intensity 0.03348
line N = -1 at -3.0 kHz: intensity 0.37785
line N = +0 at 2.0 kHz: intensity 0.25111
line N = +1 at 7.0 kHz: intensity 0.23698
line N = +2 at 12.0 kHz: intensity 0.08103
line N = +3 at 17.0 kHz: intensity 0.01505
line N = +4 at 22.0 kHz: intensity 0.00185
summed intensity beyond |N| = 2: 0.01954
powder second moment, total (kHz^2): 21.0667
shares of harmonics 0, 1, 2 at magic angle: 0.0000 0.6667 0.3333
angle error (deg): 0.1, P2 there: -0.002467
span without spinning (kHz): 17.000
residual span with angle error (kHz): 0.04193
P4 at magic angle: -0.38889
checks complete
```
